# Why the T-move effective Hamiltonian bounds the lattice ground-state energy from above: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test (lattice T-move bound). H real symmetric, psi nonzero trial vector,
# s(x,y) = psi(x) H(x,y) psi(y). "Localizing" a set S of pairs deletes H(x,y) and adds
# sum_y H(x,y) psi(y)/psi(x) to the diagonal. With f = chi/psi:
#   <chi|H^S - H|chi> = sum_{x<y in S} s (f(x)-f(y))^2.
# Heff localizes only pairs with s>0 (kinetic K and nonlocal W); D = Heff - H >= 0 and
#   E0 <= <phi|H|phi> <= Eeff = Emixed <= ET, phi = ground state of Heff.
# LA (locality approximation) localizes violating K and all of W; it can fall below E0.
# H^gamma: violating elements -> -gamma*H, diagonal term times (1+gamma). Energies in eV.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.sparse.csgraph import connected_components
rng = np.random.default_rng(1)
Ha = C.physical_constants['Hartree energy in eV'][0]
def out(label, v, unit='eV'): print(f"{label} = {v:.6f} {unit}")
def off(M): return M - np.diag(np.diag(M))
def clean(M): return np.where(np.abs(M) < 1e-12, 0.0, M)
def smat(O, psi): return psi[:, None]*O*psi[None, :]
def viol(O, psi): return np.where(smat(O, psi) > 0, O, 0.0)
def localize(H, R, psi, gamma=0.0):   # R holds the elements to be localized
    return H - (1+gamma)*R + (1+gamma)*np.diag(R@psi/psi)
def ground(M):
    e, v = np.linalg.eigh(M); return e[0], v[:, 0]
def low(M): return np.linalg.eigvalsh(M)[0]
def pairsum(R, psi, chi):
    f = chi/psi; i, j = np.nonzero(np.triu(R, 1))
    return sum(psi[p]*R[p, q]*psi[q]*(f[p]-f[q])**2 for p, q in zip(i, j))

# symbolic identity for one pair
h, p1, p2, c1, c2 = sp.symbols('h p1 p2 c1 c2', nonzero=True)
cv = sp.Matrix([c1, c2]); Dm = sp.Matrix([[h*p2/p1, -h], [-h, h*p1/p2]])
assert sp.simplify((cv.T*Dm*cv)[0] - h*p1*p2*(c1/p1-c2/p2)**2) == 0
# random matrices: identity for arbitrary S, bound for violating S, failure otherwise
nfail = 0
for _ in range(300):
    M = rng.normal(size=(8, 8)); M = M + M.T
    ps = rng.choice([-1, 1], 8)*rng.uniform(0.2, 1, 8); ch = rng.normal(size=8)
    m = np.triu(rng.random((8, 8)) < 0.5, 1); R = off(M)*(m + m.T)
    assert abs(ch@(localize(M, R, ps)-M)@ch - pairsum(R, ps, ch)) < 1e-9
    e_sub, e_all = low(localize(M, viol(R, ps), ps)), low(localize(M, viol(off(M), ps), ps))
    assert low(M) - 1e-10 <= e_sub <= e_all + 1e-10 <= ps@M@ps/(ps@ps) + 2e-10
    nfail += low(localize(M, R, ps)) < low(M) - 1e-8
assert nfail > 0
print(f"random 8x8: arbitrary S fell below E0 in {nfail} of 300 cases")
# two-site model
t2, w2, eta2 = 4.0, 2.0, 0.5
print(f"two-site: t = {t2} eV, w = {w2} eV, eta = {eta2}")
sx = np.array([[0., 1], [1, 0]]); ps = np.array([1, np.exp(eta2)])
for sg, name in ((-1, 'conforming -w'), (1, 'violating +w')):
    e0, el = low((-t2+sg*w2)*sx), low(localize((-t2+sg*w2)*sx, sg*w2*sx, ps))
    assert abs(el - (sg*w2*np.cosh(eta2) - np.hypot(t2, w2*np.sinh(eta2)))) < 1e-12
    assert sg*(el-e0) > 1e-3
    print(f"two-site {name}: E0 = {e0:.6f} eV, localized E = {el:.6f} eV")

# lattice model
a, Z, rc, Rn, A0, A1, rnl, beta = 1.0, 2.0, 1.0, np.array([3.5, 1.0]), 20.0, -15.0, 1.5, 0.5
t = C.hbar**2/(2*C.m_e*(a*1e-10)**2)/C.e; e2 = C.e/(4*np.pi*C.epsilon_0*1e-10)
ij = np.array([(x, y) for x in range(-2, 3) for y in range(-2, 3)]); n = len(ij)
pos = a*ij; n2 = (ij**2).sum(1); r2 = a*a*n2; th = np.arctan2(ij[:, 1], ij[:, 0])
dist = np.linalg.norm(pos[:, None]-pos[None, :], axis=2)
k1 = 4*t*np.eye(n) - t*(np.abs(dist-a) < 1e-9)
same = (n2[:, None] == n2[None, :]); ns = same.sum(1)
Ps = same/ns[:, None]
Pp = clean(same*2*np.cos(th[:, None]-th[None, :])/ns[:, None]*(n2 > 0)[:, None])
assert np.allclose(Ps@Ps, Ps) and np.allclose(Pp@Pp, Pp) and np.allclose(Ps@Pp, 0)
gau = np.exp(-r2/rnl**2)[:, None]; ws, wp = A0*gau*Ps, A1*gau*Pp
vloc = -Z*e2/np.sqrt(r2+rc**2) - e2/np.linalg.norm(pos-Rn, axis=1)
h1 = k1 + ws + wp + np.diag(vloc)
I, J = np.triu_indices(n, 1); N = len(I); P = np.zeros((n*n, N))
P[I*n+J, np.arange(N)] = 2**-0.5; P[J*n+I, np.arange(N)] = -2**-0.5
def lift(o): return clean(P.T@(np.kron(o, np.eye(n)) + np.kron(np.eye(n), o))@P)
eo, orb = np.linalg.eigh(h1)
assert abs(low(lift(h1)) - eo[0] - eo[1]) < 1e-9
H = lift(h1) + np.diag(e2/dist[I, J])
K, Ws, Wp = off(lift(k1)), off(lift(ws)), off(lift(wp)); W = clean(Ws+Wp)
assert np.allclose(off(H), K+W) and not np.any((K != 0) & (W != 0))
assert low(-np.abs(K)) < low(K) - 1e-3      # exchange loops are frustrated
print(f"a = {a} A, Z = {Z}, rc = {rc} A, extra +1 charge at ({Rn[0]}, {Rn[1]}) A")
print(f"v0 = {A0} eV, v1 = {A1} eV, range = {rnl} A, Jastrow beta = {beta} A")
print(f"sites = {n}, configurations = {N}")
out("t", t); out("e^2/(4 pi eps0)", e2, "eV A")
print("lowest orbital energies =", " ".join(f"{x:.4f}" for x in eo[:3]), "eV")
psi = (orb[I, 0]*orb[J, 1] - orb[J, 0]*orb[I, 1])*np.exp(-beta/dist[I, J])
psi /= np.linalg.norm(psi); assert np.abs(psi).min() > 1e-9
ev, vec = np.linalg.eigh(H); E0, psi0 = ev[0], vec[:, 0]
Kv, Wv = viol(K, psi), viol(W, psi); cnt = lambda M: np.count_nonzero(M)//2
cross = cnt((W-Wv)*(np.outer(psi, psi) < 0))
print(f"min |psi_T| = {np.abs(psi).min():.3e}, |<psi_T|psi0>| = {abs(psi@psi0):.6f}")
print(f"K pairs = {cnt(K)}, violating = {cnt(Kv)}; W pairs = {cnt(W)}, violating = {cnt(Wv)}")
print(f"retained W pairs across a sign change of psi_T = {cross}")
Heff, HW, HLA = localize(H, Kv+Wv, psi), localize(H, Wv, psi), localize(H, Kv+W, psi)
EL = H@psi/psi; ET = psi@H@psi
for M in (Heff, HW, HLA): assert np.allclose(M@psi, H@psi, atol=1e-9)
Eeff, phi = ground(Heff); phi = phi*np.sign(phi@psi)
EW, ELA, Epure = low(HW), low(HLA), phi@H@phi
Esplit = low(localize(H, Kv + viol(Ws, psi) + viol(Wp, psi), psi))
dD = np.linalg.eigvalsh(Heff-H); assert dD[0] > -1e-11*dD[-1]
Dexp = pairsum(Kv+Wv, psi, phi)
assert abs(Eeff - Epure - Dexp) < 1e-8
assert E0 < Epure < Eeff < ET and E0 < EW <= Eeff + 1e-8
assert ELA <= Eeff + 1e-8 and Eeff - 1e-8 <= Esplit <= ET
assert (phi*np.sign(psi)).min() > -1e-9
# projection with the importance-sampled kernel and local energies of the true H
Lam = np.diag(Heff).max() + 1.0
kern = lambda M: psi[:, None]*(Lam*np.eye(N)-M)/psi[None, :]
G = kern(Heff); assert G.min() >= 0 and kern(HW).min() < 0 and cnt(Kv) > 0
assert np.allclose(G.sum(0), Lam-EL, rtol=1e-9)
Gn = G/G.max()
for _ in range(40):
    Gn = Gn@Gn; Gn /= Gn.max()
wgt = Gn@psi**2; Emix = wgt@EL/wgt.sum()
assert abs(Emix-Eeff) < 1e-6
print(f"pockets of Heff = {connected_components(off(Heff) != 0)[0]}, Lambda = {Lam:.2f} eV")
out("E0", E0); out("gap of H", ev[1]-E0); out("E_W (only violating W localized)", EW)
out("<phi|H|phi>", Epure); out("<D> from pair sum", Dexp); out("Eeff", Eeff)
out("Emixed from projection", Emix); out("E split by channel", Esplit)
out("ET", ET); out("E_LA", ELA)
out("Eeff - E0", Eeff-E0); out("<phi|H|phi> - E0", Epure-E0)
out("ET - E0", ET-E0); out("E_LA - E0", ELA-E0)
print(f"hartree: E0 = {E0/Ha:.6f}, Eeff = {Eeff/Ha:.6f}, ET = {ET/Ha:.6f}, E_LA = {ELA/Ha:.6f}")
# gamma family
Eg = lambda g: low(localize(H, Kv+Wv, psi, g))
eg = np.array([Eg(g) for g in np.linspace(-1, 1, 9)])
assert abs(eg[0]-E0) < 1e-9 and np.diff(eg).min() > 0 and np.diff(eg, 2).max() < 1e-8
slope = (Eg(1e-4)-Eg(-1e-4))/2e-4
assert abs(slope-Dexp) < 1e-5 and Epure - 1e-8 <= 2*Eeff-eg[-1] <= Eeff
assert smat(off(localize(H, Kv+Wv, psi, 1.0)), psi).max() <= 0
out("E(gamma=1)", eg[-1]); out("dE/dgamma at 0", slope); out("2E(0)-E(1)", 2*Eeff-eg[-1])
# exact trial function and quadratic error (signs of exp(eps g) psi0 equal those of psi0)
assert np.abs(psi0).min() > 1e-9
V0 = viol(K+W, psi0); H0 = localize(H, V0, psi0)
assert abs(low(H0)-E0) < 1e-8 and connected_components(off(H0) != 0)[0] == 1
A, D0 = H - E0*np.eye(N), H0 - H
g = rng.uniform(-1, 1, N); u = psi0*g; eps = 0.01
c = u@A@np.linalg.solve(A + D0 + np.outer(psi0, psi0), D0@u)
def Etm(ps): return low(localize(H, viol(K+W, ps), ps))
cnum = (Etm(psi0*np.exp(eps*g)) + Etm(psi0*np.exp(-eps*g)) - 2*E0)/(2*eps**2)
assert abs(cnum/c-1) < 1e-2 and 0 < c < min(u@A@u, u@D0@u)
print(f"quadratic law: g uniform random in [-1,1], eps = {eps}")
out("c formula", c); out("c finite difference", cnum)
out("u A u", u@A@u); out("u D0 u", u@D0@u)
# locality approximation below E0
R0 = viol(K, psi0) + W; sig = smat(R0, psi0).sum(1); xs = np.argmin(sig); eta = 1.0
pt = psi0.copy(); pt[xs] *= np.exp(eta)
HL = localize(H, viol(K, pt)+W, pt); bound = E0 + 2*(np.cosh(eta)-1)*sig[xs]
assert abs(psi0@HL@psi0 - bound) < 1e-8
assert low(HL) <= bound + 1e-8 and bound < E0 - 1e-4 and Etm(pt) > E0
print(f"LA test: x* = {pos[I[xs]].tolist()} A, {pos[J[xs]].tolist()} A, eta = {eta}")
out("psi0(x*)^2", psi0[xs]**2, ""); out("sigma", sig[xs])
out("2(cosh eta - 1) sigma", bound-E0); out("LA test E_LA - E0", low(HL)-E0)
out("LA test Eeff - E0", Etm(pt)-E0); out("LA test ET - E0", pt@H@pt/(pt@pt)-E0)
print("done: every assertion held")
```

It fails:

```
random 8x8: arbitrary S fell below E0 in 168 of 300 cases
two-site: t = 4.0 eV, w = 2.0 eV, eta = 0.5
two-site conforming -w: E0 = -6.000000 eV, localized E = -6.388793 eV
two-site violating +w: E0 = -2.000000 eV, localized E = -1.878289 eV
a = 1.0 A, Z = 2.0, rc = 1.0 A, extra +1 charge at (3.5, 1.0) A
v0 = 20.0 eV, v1 = -15.0 eV, range = 1.5 A, Jastrow beta = 0.5 A
sites = 25, configurations = 300
t = 3.809982 eV
e^2/(4 pi eps0) = 14.399645 eV A
lowest orbital energies = -23.2705 -22.7507 -13.2393 eV
min |psi_T| = 2.970e-05, |<psi_T|psi0>| = 0.995776
K pairs = 920, violating = 142; W pairs = 1196, violating = 414
retained W pairs across a sign change of psi_T = 384
Traceback (most recent call last):
  File "check.py", line 105, in <module>
    G = kern(Heff); assert G.min() >= 0 and kern(HW).min() < 0 and cnt(Kv) > 0
                           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program, not the physics: H was built from one matrix product and K and W from separate ones, so deleting a violating element by subtraction left rounding residues near 1e-16 eV of either sign, and the strict test G ≥ 0 failed on them. H is now assembled as diagonal + K + W, whose supports are disjoint, so deleted elements are exactly zero; H is still compared with the directly lifted one-body Hamiltonian. The same residues would have made the pocket count and the connectivity test see deleted links as present, and this is cured too. No tolerance is widened, and the test that the W-only kernel has negative entries is tightened from below 0 to below −t/2 so that rounding cannot satisfy it.

Diff:

```diff
@@ -69,9 +69,10 @@
 P[I*n+J, np.arange(N)] = 2**-0.5; P[J*n+I, np.arange(N)] = -2**-0.5
 def lift(o): return clean(P.T@(np.kron(o, np.eye(n)) + np.kron(np.eye(n), o))@P)
-eo, orb = np.linalg.eigh(h1)
-assert abs(low(lift(h1)) - eo[0] - eo[1]) < 1e-9
-H = lift(h1) + np.diag(e2/dist[I, J])
+eo, orb = np.linalg.eigh(h1); H1 = lift(h1)
+assert abs(low(H1) - eo[0] - eo[1]) < 1e-9
 K, Ws, Wp = off(lift(k1)), off(lift(ws)), off(lift(wp)); W = clean(Ws+Wp)
-assert np.allclose(off(H), K+W) and not np.any((K != 0) & (W != 0))
+assert np.allclose(off(H1), K+W, atol=1e-11) and not np.any((K != 0) & (W != 0))
+# H is assembled from K and W themselves, so a deleted element is exactly zero
+H = np.diag(np.diag(H1) + e2/dist[I, J]) + K + W
 assert low(-np.abs(K)) < low(K) - 1e-3      # exchange loops are frustrated
 print(f"a = {a} A, Z = {Z}, rc = {rc} A, extra +1 charge at ({Rn[0]}, {Rn[1]}) A")
@@ -103,5 +104,7 @@
 Lam = np.diag(Heff).max() + 1.0
 kern = lambda M: psi[:, None]*(Lam*np.eye(N)-M)/psi[None, :]
-G = kern(Heff); assert G.min() >= 0 and kern(HW).min() < 0 and cnt(Kv) > 0
+G = kern(Heff)
+assert G.min() >= 0
+assert cnt(Kv) > 0 and off(kern(HW)).min() < -t/2   # violating K left in: negative weights
 assert np.allclose(G.sum(0), Lam-EL, rtol=1e-9)
 Gn = G/G.max()
```

Output now:

```
random 8x8: arbitrary S fell below E0 in 168 of 300 cases
two-site: t = 4.0 eV, w = 2.0 eV, eta = 0.5
two-site conforming -w: E0 = -6.000000 eV, localized E = -6.388793 eV
two-site violating +w: E0 = -2.000000 eV, localized E = -1.878289 eV
a = 1.0 A, Z = 2.0, rc = 1.0 A, extra +1 charge at (3.5, 1.0) A
v0 = 20.0 eV, v1 = -15.0 eV, range = 1.5 A, Jastrow beta = 0.5 A
sites = 25, configurations = 300
t = 3.809982 eV
e^2/(4 pi eps0) = 14.399645 eV A
lowest orbital energies = -23.2705 -22.7507 -13.2393 eV
min |psi_T| = 2.970e-05, |<psi_T|psi0>| = 0.995776
K pairs = 920, violating = 142; W pairs = 1196, violating = 414
retained W pairs across a sign change of psi_T = 384
pockets of Heff = 1, Lambda = 5744.21 eV
E0 = -36.930317 eV
gap of H = 7.596539 eV
E_W (only violating W localized) = -36.927342 eV
<phi|H|phi> = -36.928958 eV
<D> from pair sum = 0.002062 eV
Eeff = -36.926896 eV
Emixed from projection = -36.926896 eV
E split by channel = -36.926804 eV
ET = -36.844401 eV
E_LA = -36.938990 eV
Eeff - E0 = 0.003421 eV
<phi|H|phi> - E0 = 0.001360 eV
ET - E0 = 0.085916 eV
E_LA - E0 = -0.008672 eV
hartree: E0 = -1.357164, Eeff = -1.357038, ET = -1.354007, E_LA = -1.357483
E(gamma=1) = -36.925255 eV
dE/dgamma at 0 = 0.002062 eV
2E(0)-E(1) = -36.928537 eV
quadratic law: g uniform random in [-1,1], eps = 0.01
c formula = 0.607827 eV
c finite difference = 0.607825 eV
u A u = 7.295273 eV
u D0 u = 0.823859 eV
LA test: x* = [0.0, 1.0] A, [1.0, 0.0] A, eta = 1.0
psi0(x*)^2 = 0.111767 
sigma = -1.617823 eV
2(cosh eta - 1) sigma = -1.757217 eV
LA test E_LA - E0 = -192.426844 eV
LA test Eeff - E0 = 0.000779 eV
LA test ET - E0 = 4.658141 eV
done: every assertion held
```
